# Constant and hole-linear boron diffusivity from an isoconcentration ratio: verification in Python

```python
"""
Result under test: boron diffusivity D(r) = Dc + Dh*r, with r = p/ni.
From R = D(r)/D(1): hole-linear fraction fh = (R-1)/(r-1), constant
fraction fc = (r-R)/(r-1).  R = 4.2 at r = 5 gives fc = 0.2, fh = 0.8.
p: hole density; ni: intrinsic density; N: total boron density, taken as fully ionized.
K_minus, K_neutral*r: ratios of (BI)- and (BI)0 pairs to substitutional B-.
d_minus, d_neutral: diffusivities of these pairs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def extract(ratio, r):
    """Constant and hole-linear fractions at r = 1."""
    return (r - ratio) / (r - 1), (ratio - 1) / (r - 1)


def holes(doping):
    """p/ni for acceptor density doping = N/ni."""
    return (doping + np.sqrt(doping**2 + 4)) / 2


def kinetic_diffusivity(r, K_minus, K_neutral, d_minus, d_neutral):
    """Half the late growth rate of the marker variance, from rate equations.
    States: substitutional, negative pair, neutral pair."""
    A = np.zeros((3, 3))                  # A[to, from]
    A[1, 0], A[0, 1] = K_minus, 1.0       # capture of I0, dissociation
    A[2, 0], A[0, 2] = 0.7 * K_neutral * r, 0.7   # capture of I+
    A[2, 1], A[1, 2] = 3.0 * r, 3.0 * K_minus / K_neutral  # hole exchange
    A -= np.diag(A.sum(axis=0))
    spread = 2 * np.diag([0.0, d_minus, d_neutral])
    generator = np.block([[A, np.zeros((3, 3))], [spread, A]])
    start = np.array([1.0, 0, 0, 0, 0, 0])
    t = 2000.0
    var1 = (expm(generator * t) @ start)[3:].sum()
    var2 = (expm(generator * 2 * t) @ start)[3:].sum()
    return (var2 - var1) / (2 * t)


def hole_activity(u):
    """exp(eta) for p/Nv = u, with Fermi-Dirac statistics in a parabolic band."""
    def density(eta):
        # substitution energy = s^2 removes the square-root edge
        f = lambda s: 2 * s * s / (1 + np.exp(s * s - eta))
        return 2 / np.sqrt(np.pi) * quad(f, 0, 8, epsabs=1e-14, epsrel=1e-10)[0]
    eta = brentq(lambda e: density(e) / u - 1, -20, 5, xtol=1e-12)
    return np.exp(eta)


# Inputs of the exercise and rough typical values for Si:B at 1000 C
R, r = 4.2, 5.0
T = 1000 + const.zero_Celsius
kT = const.k * T / const.e                # eV
ni = 7e18                                 # cm^-3
Di = 1.5e-14                              # cm^2/s
time = 3600.0                             # s
fc, fh = extract(R, r)

# Charge balance: numerical root against the closed form
doping = r - 1 / r
root = brentq(lambda x: x - 1 / x - doping, 0.1, 100)
assert abs(root - holes(doping)) < 1e-9

# Kinetic experiment: fractions recovered from variance growth alone
# Pair fractions of order 1e-4 limit the agreement to about that size.
models = [(1e-5, 2e-5, 2.0, 4.0), (3e-5, 1e-5, 5.0, 2.0)]
for Km, Kn, dm, dn in models:
    for x in (1.0, 3.0, 5.0):
        full = (dm * Km + dn * Kn * x) / (1 + Km + Kn * x)
        assert abs(kinetic_diffusivity(x, Km, Kn, dm, dn) / full - 1) < 1e-6
    measured = (kinetic_diffusivity(5.0, Km, Kn, dm, dn)
                / kinetic_diffusivity(1.0, Km, Kn, dm, dn))
    known = dm * Km / (dm * Km + dn * Kn)
    assert abs(extract(measured, 5.0)[0] - known) < 2e-4
Km, Kn, dm, dn = models[0]
D1 = kinetic_diffusivity(1.0, Km, Kn, dm, dn)
kin3 = kinetic_diffusivity(3.0, Km, Kn, dm, dn) / D1
kin5 = kinetic_diffusivity(5.0, Km, Kn, dm, dn) / D1
assert abs(kin5 - R) < 1e-3 and abs(kin3 - (fc + 3 * fh)) < 1e-3


def marker_flux(marker, total):
    """Flux at x = 0 from pair gradients and drift of the negative pair."""
    s = 1e-4
    slope = lambda f: (f(s) - f(-s)) / (2 * s)
    p = lambda x: holes(total(x))
    negative = lambda x: Km * marker(x)
    neutral = lambda x: Kn * marker(x) * p(x)
    field_term = slope(lambda x: np.log(p(x)))
    return (-dm * (slope(negative) + negative(0) * field_term)
            - dn * slope(neutral))


# Field factor in a boron gradient, and its absence at constant total boron
D_local = dm * Km + dn * Kn * r
h = 1 + doping / np.sqrt(doping**2 + 4)
graded = lambda x: doping * np.exp(-x)
isotope = lambda x: 0.5 * np.exp(-x)
host = lambda x: doping - isotope(x)
h_numeric = marker_flux(graded, graded) / (D_local * doping)
iso_factor = marker_flux(isotope, lambda x: isotope(x) + host(x)) / (D_local * 0.5)
assert abs(h_numeric - h) < 1e-6
assert abs(iso_factor - 1) < 1e-6

# A quadratic term cannot be excluded by two points
fq = 0.02
fc_q, fh_q = np.linalg.solve([[1, 1], [1, r]], [1 - fq, R - fq * r**2])
assert abs(fh_q - (fh - 6 * fq)) < 1e-12
assert abs(fc_q - (fc + 5 * fq)) < 1e-12
mid_q = fc_q + 3 * fh_q + 9 * fq
assert abs(mid_q - (fc + 3 * fh - 4 * fq)) < 1e-12
fc_only, fq_only = np.linalg.solve([[1, 1], [1, r**2]], [1, R])

# Degeneracy: neutral-pair population follows hole activity, not density
assert abs(hole_activity(5e-5) / hole_activity(1e-5) - 5) < 1e-3
mass = 1.1 * const.m_e
Nv = 2 * (mass * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
u = r * ni / Nv
# the omitted next term of the dilute expansion is about 0.06*u^2
assert abs(hole_activity(u) / (u * (1 + u / 2**1.5)) - 1) < 2e-3
r_activity = hole_activity(u) / hole_activity(ni / Nv)
edge_shift = 0.015                        # eV
r_edge = r * np.exp(-edge_shift / kT)
r_both = r_activity * np.exp(-edge_shift / kT)
r_ni = holes(doping / 1.1)
marker_peak = 2e17                        # cm^-3
r_marker = holes(marker_peak / ni)
pair_path = 10e-7                         # cm


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def pair(ratio, x):
    a, b = extract(ratio, x)
    return f"{a:.3f}, {b:.3f}"


show("Input diffusivity ratio R", f"{R:.1f}")
show("Input hole ratio r = p/ni", f"{r:.1f}")
show("Constant fraction fc", f"{fc:.3f}")
show("Hole-linear fraction fh", f"{fh:.3f}")
show("Temperature", f"{T:.2f}", "K")
show("kT", f"{kT:.4f}", "eV")
show("Assumed ni", f"{ni:.1e}", "cm^-3")
show("Hole density at r = 5", f"{r * ni:.2e}", "cm^-3")
show("Required N/ni", f"{doping:.2f}")
show("Required boron density", f"{doping * ni:.2e}", "cm^-3")
show("Fermi level below intrinsic position", f"{kT * np.log(r):.3f}", "eV")
show("Assumed intrinsic diffusivity", f"{Di:.2e}", "cm^2/s")
show("Constant contribution Dc", f"{fc * Di:.2e}", "cm^2/s")
show("Hole coefficient Dh", f"{fh * Di:.2e}", "cm^2/s")
show("Hole-linear contribution at r = 5", f"{fh * r * Di:.2e}", "cm^2/s")
show("Total diffusivity at r = 5", f"{(fc + fh * r) * Di:.2e}", "cm^2/s")
show("Hole-linear share at r = 5", f"{fh * r / R:.3f}")
show("Anneal time", f"{time:.0f}", "s")
show("Rms spread from diffusion alone, r = 1", f"{np.sqrt(2 * Di * time) * 1e7:.0f}", "nm")
show("Rms spread from diffusion alone, r = 5", f"{np.sqrt(2 * R * Di * time) * 1e7:.0f}", "nm")
show("Kinetic model K_minus, K_neutral", f"{Km:.0e}, {Kn:.0e}")
show("Kinetic model d_minus, d_neutral", f"{dm:.0f}, {dn:.0f}", "(model units)")
show("Kinetic pair population shares at r = 1",
     f"{Km / (Km + Kn):.3f}, {Kn / (Km + Kn):.3f}")
show("Kinetic D(3)/D(1)", f"{kin3:.4f}")
show("Kinetic D(5)/D(1)", f"{kin5:.4f}")
show("Kinetic fractions fc, fh", pair(kin5, r))
show("Flux factor, constant total boron", f"{iso_factor:.4f}")
show("Flux factor h, boron gradient at N = 4.8 ni", f"{h_numeric:.4f}")
show("Linear prediction D(3)/D(1)", f"{fc + 3 * fh:.3f}")
show("Trial quadratic fraction fq", f"{fq:.3f}")
show("fc, fh with trial fq", f"{fc_q:.3f}, {fh_q:.3f}")
show("D(3)/D(1) with trial fq", f"{mid_q:.3f}")
show("fc, fq if linear term is absent", f"{fc_only:.3f}, {fq_only:.3f}")
show("fc, fh if R is 10% higher", pair(1.1 * R, r))
show("fc, fh if R is 10% lower", pair(0.9 * R, r))
show("fc, fh if r is 10% higher", pair(R, 1.1 * r))
show("fc, fh if r is 10% lower", pair(R, 0.9 * r))
show("r if ni is 10% higher at fixed N", f"{r_ni:.3f}")
show("fc, fh if ni is 10% higher at fixed N", pair(R, r_ni))
show("Valence density of states Nv (mass 1.1 m_e)", f"{Nv:.2e}", "cm^-3")
show("p/Nv in doped sample", f"{u:.3f}")
show("Hole activity ratio with degeneracy", f"{r_activity:.3f}")
show("fc, fh with degeneracy", pair(R, r_activity))
show("Assumed valence-edge rise", f"{edge_shift * 1e3:.0f}", "meV")
show("Activity ratio with edge rise only", f"{r_edge:.3f}")
show("fc, fh with edge rise only", pair(R, r_edge))
show("fc, fh with degeneracy and edge rise", pair(R, r_both))
show("Assumed marker peak in intrinsic sample", f"{marker_peak:.1e}", "cm^-3")
show("p/ni at that marker peak", f"{r_marker:.4f}")
show("Resulting rise of diffusivity at the peak",
     f"{100 * fh * (r_marker - 1):.2f}", "%")
show("Assumed pair path", f"{pair_path * 1e7:.0f}", "nm")
show("Di*time/path^2 in intrinsic sample", f"{Di * time / pair_path**2:.0f}")

assert abs(fc - 0.2) < 1e-12 and abs(fh - 0.8) < 1e-12
print("verified")
```

Output:

```
Input diffusivity ratio R: 4.2
Input hole ratio r = p/ni: 5.0
Constant fraction fc: 0.200
Hole-linear fraction fh: 0.800
Temperature: 1273.15 K
kT: 0.1097 eV
Assumed ni: 7.0e+18 cm^-3
Hole density at r = 5: 3.50e+19 cm^-3
Required N/ni: 4.80
Required boron density: 3.36e+19 cm^-3
Fermi level below intrinsic position: 0.177 eV
Assumed intrinsic diffusivity: 1.50e-14 cm^2/s
Constant contribution Dc: 3.00e-15 cm^2/s
Hole coefficient Dh: 1.20e-14 cm^2/s
Hole-linear contribution at r = 5: 6.00e-14 cm^2/s
Total diffusivity at r = 5: 6.30e-14 cm^2/s
Hole-linear share at r = 5: 0.952
Anneal time: 3600 s
Rms spread from diffusion alone, r = 1: 104 nm
Rms spread from diffusion alone, r = 5: 213 nm
Kinetic model K_minus, K_neutral: 1e-05, 2e-05
Kinetic model d_minus, d_neutral: 2, 4 (model units)
Kinetic pair population shares at r = 1: 0.333, 0.667
Kinetic D(3)/D(1): 2.5999
Kinetic D(5)/D(1): 4.1997
Kinetic fractions fc, fh: 0.200, 0.800
Flux factor, constant total boron: 1.0000
Flux factor h, boron gradient at N = 4.8 ni: 1.9231
Linear prediction D(3)/D(1): 2.600
Trial quadratic fraction fq: 0.020
fc, fh with trial fq: 0.300, 0.680
D(3)/D(1) with trial fq: 2.520
fc, fq if linear term is absent: 0.867, 0.133
fc, fh if R is 10% higher: 0.095, 0.905
fc, fh if R is 10% lower: 0.305, 0.695
fc, fh if r is 10% higher: 0.289, 0.711
fc, fh if r is 10% lower: 0.086, 0.914
r if ni is 10% higher at fixed N: 4.582
fc, fh if ni is 10% higher at fixed N: 0.107, 0.893
Valence density of states Nv (mass 1.1 m_e): 2.53e+20 cm^-3
p/Nv in doped sample: 0.138
Hole activity ratio with degeneracy: 5.199
fc, fh with degeneracy: 0.238, 0.762
Assumed valence-edge rise: 15 meV
Activity ratio with edge rise only: 4.361
fc, fh with edge rise only: 0.048, 0.952
fc, fh with degeneracy and edge rise: 0.095, 0.905
Assumed marker peak in intrinsic sample: 2.0e+17 cm^-3
p/ni at that marker peak: 1.0144
Resulting rise of diffusivity at the peak: 1.15 %
Assumed pair path: 10 nm
Di*time/path^2 in intrinsic sample: 54
verified
```
